# Ge junction with flat quasi-Fermi levels: doping and carrier density from barrier and peak field

## Model and conventions

- p side at $x<0$, n side at $x>0$, abrupt junction at $x=0$. Dopants fully ionised, Boltzmann statistics, uniform permittivity $\varepsilon$, neutral field-free bulk at both ends.
- Elementary charge $q>0$. Forward bias $V>0$ is defined by $qV=E_{Fn}-E_{Fp}$, with both quasi-Fermi levels flat through the layer.
- Potential $\phi$ is zero where $n=p$; $u=q\phi/kT$.

Flat levels give $np=n_i^2e^{qV/kT}$ at every $x$. Hence

$$n=m\,e^{u},\qquad p=m\,e^{-u},\qquad m=n_i\,e^{qV/2kT}.$$

Poisson's equation, with net doping $C(x)=N_D$ on the n side and $-N_A$ on the p side:

$$u''=\frac{q^2}{\varepsilon kT}\,\bigl[2m\sinh u-C(x)\bigr].$$

At $V=0$, $m=n_i$. The biased problem is therefore the equilibrium problem with $n_i$ replaced by $m$.

Bulk neutrality, $2m\sinh u=C$, fixes the barrier:

$$\psi=\frac{kT}{q}\left[\operatorname{asinh}\frac{N_D}{2m}+\operatorname{asinh}\frac{N_A}{2m}\right]>0\quad\text{for every finite }V.$$

## Problem

A Ge junction at 300 K is assumed to have equal doping $N_A=N_D=N$. Its relative permittivity is 16.2 (compiled value, Ioffe Institute, 300 K). A potential profile yields the barrier $\psi$ and the peak field magnitude $E_0$ at two biases. The readings are made for this exercise and rounded as data are.

| Reading | $V$ (mV) | $\psi$ (mV) | $E_0$ (V/cm) |
|---|---|---|---|
| a | 100 | 104 | 2690 |
| b | 250 | 11 | 750 |

Standard errors, independent of each other: 1 mV in $V$, 1 mV in $\psi$, 30 V/cm in $E_0$. Temperature and permittivity are taken without error.

Find $N$, $n_i$ and $V_{bi}=(2kT/q)\ln(N/n_i)$, with their errors.

## Forward relations

Write $\theta=2kT/q$, here 51.7 mV, and $s=\psi/\theta$. For equal doping, $u$ runs from $-s$ to $s$, and

$$N=2m\sinh s.$$

The equation and its boundary values are unchanged under $(x,u)\to(-x,-u)$. Since $\sinh$ is increasing, the difference $w$ of two solutions obeys $w''=(\text{positive})\,w$ and vanishes at both ends, so $w=0$. The solution is unique, thus odd, and $u(0)=0$.

Multiply Poisson's equation by $u'$ and integrate from $x=0$ to the n bulk, where $u'=0$:

$$\tfrac12u'(0)^2=\frac{q^2}{\varepsilon kT}\bigl[Ns-2m(\cosh s-1)\bigr].$$

Insert $2m=N/\sinh s$ and use $(\cosh s-1)/\sinh s=\tanh(s/2)$. With $E_0=(kT/q)\,u'(0)$,

$$E_0^2=\frac{2kTN}{\varepsilon}\,h(s),\qquad h(s)=s-\tanh\frac s2.$$

## Inversion

The barrier gives $s$; the field then gives $N$; the bias gives $n_i$:

$$N=\frac{\varepsilon E_0^2}{2kT\,h(s)},\qquad n_i=\frac{N}{2\sinh s}\,e^{-V/\theta},\qquad V_{bi}=V+\theta\ln(2\sinh s).$$

The field drops out of $V_{bi}$, which depends on the ratio $N/n_i$.

For reading a:

- $s=$ 2.01 and $h=$ 1.25.
- $N=$ 1.00 × 10¹⁵ cm⁻³.
- $m=$ 1.37 × 10¹⁴ cm⁻³.
- $n_i=$ 1.98 × 10¹³ cm⁻³.

## How the errors carry through

Differentiate the logarithms. With

$$g(s)=\frac{h'(s)}{h(s)}=\frac{1+\tanh^2(s/2)}{2h(s)},$$

first order in the errors gives

$$\frac{\delta N}{N}=2\frac{\delta E_0}{E_0}-g\,\frac{\delta\psi}{\theta},$$

$$\frac{\delta n_i}{n_i}=2\frac{\delta E_0}{E_0}-(g+\coth s)\frac{\delta\psi}{\theta}-\frac{\delta V}{\theta},$$

$$\delta V_{bi}=\delta V+\coth s\;\delta\psi.$$

Independent errors add in quadrature, term by term. Contributions to the relative error of $n_i$:

| Source | Reading a (%) | Reading b (%) |
|---|---|---|
| field | 2.2 | 8.0 |
| barrier | 3.2 | 18 |
| bias | 1.9 | 1.9 |

For small $s$, $h\to s/2$, so both $g$ and $\coth s$ grow as $1/s$. A fixed error in $\psi$ then costs more as the barrier shrinks: $\coth s$ is 1.04 at reading a and 4.77 at reading b.

## Inferred parameters

| Quantity | From reading a | From reading b |
|---|---|---|
| $N$ (cm⁻³) | 1.00 × 10¹⁵ | 9.12 × 10¹⁴ |
| error of $N$ (%) | 2.5 | 12 |
| $n_i$ (cm⁻³) | 1.98 × 10¹³ | 1.69 × 10¹³ |
| error of $n_i$ (%) | 4.4 | 20 |
| $V_{bi}$ (mV) | 203.1 | 206.2 |
| error of $V_{bi}$ (mV) | 1.4 | 4.9 |

For each quantity the two results differ by less than their combined standard error, so one pair $(N,n_i)$ accounts for both readings. Reading a has the smaller error in all three rows; its values are the answer. They are parameters of the model junction.

## Past the built-in potential

Reading b lies at $V>V_{bi}$, where $V_{bi}-V$ is negative and the barrier is still positive. The inversion formula for $V_{bi}$ shows why:

$$\psi-(V_{bi}-V)=-\theta\ln\bigl(1-e^{-2s}\bigr)=\theta\ln\frac{1+\sqrt{1+(2m/N)^2}}{2}>0.$$

The excess tends to zero for $m/N\to0$. In that limit $\psi\to V_{bi}-V$.

Setting $V_{bi}=V+\psi$ therefore overestimates $V_{bi}$:

- Reading a: by 0.93 mV, less than the standard error of $V_{bi}$.
- Reading b: by 55 mV, more than ten standard errors.

The space charge per area on the n side follows from Gauss's law with zero field in the bulk: $Q=\varepsilon E_0$. In elementary charges, $Q/q$ is 2.41 × 10¹⁰ cm⁻² at reading a and 6.71 × 10⁹ cm⁻² at reading b.

At fixed $N$, raising $V$ raises $m$ and lowers $s$. Since $h'(s)=\tfrac12[1+\tanh^2(s/2)]>0$, $Q$ falls smoothly with $V$ and stays positive through $V_{bi}$. For $m\gg N$, $s\to N/2m$ and $h\to s/2$, so

$$Q\to N\sqrt{\frac{\varepsilon kT}{2m}}\propto e^{-qV/4kT}.$$